# Shot Noise of a Strongly Disordered Interface: Fano Factor One Half: a numerical check

```python
# Result under test: a strongly disordered planar interface has transmission
# density rho(T) = (g/pi) T^(-3/2) (1-T)^(-1/2) and zero-temperature Fano factor
# F = 1 - sum(T^2)/sum(T) = 1/2; a diffusive conductor has
# rho(T) = (g/2) T^(-1) (1-T)^(-1/2) and F = 1/3.
# g: sum of transmission eigenvalues T per spin; N: number of channels per spin;
# tau = g/N; gamma: eigenvalues of the Hermitian interface matrix, T = 1/(1+gamma^2);
# R: radius of the gamma spectrum. Lattice energies are in units of the hopping.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.special import expit

rng = np.random.default_rng(12345)


def fano(T):
    return 1 - np.sum(T**2) / np.sum(T)


def complex_gaussian(n):
    return rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))


def haar_unitary(n):
    Q, upper = np.linalg.qr(complex_gaussian(n))
    d = np.diag(upper)
    return Q * (d / np.abs(d))


# ---- Partition noise from explicit many-fermion output probabilities ----
S = haar_unitary(6)                      # inputs 0-2 filled, outputs 3-5 on the right
mean_n = mean_n2 = total_p = 0.0
for outputs in itertools.combinations(range(6), 3):
    p = abs(np.linalg.det(S[np.ix_(outputs, range(3))]))**2
    n_right = sum(o >= 3 for o in outputs)
    total_p += p
    mean_n += p * n_right
    mean_n2 += p * n_right**2
T_small = np.linalg.svd(S[3:, :3], compute_uv=False)**2
assert abs(total_p - 1) < 1e-10
assert abs(mean_n - T_small.sum()) < 1e-10
assert abs(mean_n2 - mean_n**2 - np.sum(T_small * (1 - T_small))) < 1e-10


# ---- Moments of the two densities (g = 1), endpoint singularities as weights ----
def interface_moment(n):
    return quad(lambda T: 1 / np.pi, 0, 1, weight='alg', wvar=(n - 1.5, -0.5))[0]


def wire_moment(n):
    return quad(lambda T: 0.5, 0, 1, weight='alg', wvar=(n - 1.0, -0.5))[0]


mi = [interface_moment(n) for n in (1, 2, 3)]
mw = [wire_moment(n) for n in (1, 2, 3)]
assert np.allclose(mi, [1, 1/2, 3/8], atol=1e-8)
assert np.allclose(mw, [1, 2/3, 8/15], atol=1e-8)
F_interface, F_wire = 1 - mi[1] / mi[0], 1 - mw[1] / mw[0]
open_share_i = quad(lambda T: T**-0.5 / np.pi, 0.5, 1, weight='alg', wvar=(0, -0.5))[0]
open_share_w = quad(lambda T: 0.5, 0.5, 1, weight='alg', wvar=(0, -0.5))[0]
assert abs(open_share_i - 0.5) < 1e-8
assert abs(open_share_w - np.sqrt(0.5)) < 1e-8

# Densities against direct counting of uniformly spaced gamma and x
spacing = 1e-4
gam = np.arange(-50, 50, spacing)
x = np.arange(0, 20, spacing)
count_i = np.sum(np.abs(1 / (1 + gam**2) - 0.5) < 0.3) * spacing
count_w = np.sum(np.abs(1 / np.cosh(x)**2 - 0.5) < 0.3) * spacing
# unit density of gamma means g = pi; unit density of x means g = 1
assert abs(count_i - quad(lambda T: T**-1.5 * (1 - T)**-0.5, 0.2, 0.8)[0]) < 1e-3
assert abs(count_w - quad(lambda T: 0.5 / T * (1 - T)**-0.5, 0.2, 0.8)[0]) < 1e-3

# Flat gamma band of half-width R: cutoff, channel count and Fano factor
R_box = 15.0
T_min = 1 / (1 + R_box**2)
n_box = quad(lambda T: T**-1.5, T_min, 1, weight='alg', wvar=(0, -0.5), limit=200)[0]
assert abs(n_box - 2 * R_box) < 1e-5
g_box = quad(lambda y: 1 / (1 + y*y), -R_box, R_box)[0]
p_box = quad(lambda y: 1 / (1 + y*y)**2, -R_box, R_box)[0]
F_box = 0.5 - R_box / (2 * (1 + R_box**2) * np.arctan(R_box))
assert abs(1 - p_box / g_box - F_box) < 1e-7


# ---- Semicircular gamma density: finite-transmission formula ----
def radius_from_tau(tau):
    return np.sqrt((2 / tau - 1)**2 - 1)


def fano_finite(tau):
    return (1 - tau) / (2 - tau)


def semicircle_numeric(R, offset=0.0):
    y = np.linspace(-R, R, 400001)
    density = 2 / (np.pi * R**2) * np.sqrt(np.maximum(R**2 - y**2, 0))
    T = 1 / (1 + (y + offset)**2)
    mean_T = trapezoid(density * T, y)
    return mean_T, 1 - trapezoid(density * T**2, y) / mean_T


def random_gamma(n, tau):
    A = complex_gaussian(n)
    return (A + A.conj().T) / 2 * radius_from_tau(tau) / (2 * np.sqrt(n))


F_random = {}
for tau in (0.1, 0.5):
    mean_T, F_num = semicircle_numeric(radius_from_tau(tau))
    assert abs(mean_T - tau) < 1e-5 and abs(F_num - fano_finite(tau)) < 1e-5
    ev = np.array([np.linalg.eigvalsh(random_gamma(80, tau)) for _ in range(60)])
    F_random[tau] = fano(1 / (1 + ev**2))
    assert abs(F_random[tau] - fano_finite(tau)) < 0.015   # finite sampling

# ---- Lattice strip: direct Green-function transmission ----
W, E = 60, 1.0
site = np.arange(1, W + 1)
q = np.pi * site / (W + 1)
modes = np.sqrt(2 / (W + 1)) * np.sin(np.outer(site, q))
z = (E - 2 * np.cos(q)) / 2
prop = np.abs(z) < 1
s = np.where(prop, z - 1j * np.sqrt(np.maximum(1 - z**2, 0)),
             z - np.sign(z) * np.sqrt(np.maximum(z**2 - 1, 0)))
velocity = -2 * s.imag[prop]
self_energy = (modes * s) @ modes.T
column = E * np.eye(W) - np.eye(W, k=1) - np.eye(W, k=-1)


def lattice_T(potentials):
    chain = np.eye(W)
    previous = self_energy
    for i, V in enumerate(potentials):
        M = column - np.diag(V) - previous
        if i == len(potentials) - 1:
            M = M - self_energy
        previous = np.linalg.inv(M)
        chain = previous @ chain
    t = modes[:, prop].T @ chain @ modes[:, prop]
    t = np.sqrt(velocity)[:, None] * t * np.sqrt(velocity)
    return np.linalg.svd(t, compute_uv=False)**2


# Interface-matrix form with evanescent modes eliminated, one disordered plane
V = rng.uniform(-5, 5, W)
Vm = modes.T @ np.diag(V) @ modes
ev_w = (1 / s[~prop] - s[~prop]).real
Vpe = Vm[np.ix_(prop, ~prop)]
Veff = Vm[np.ix_(prop, prop)] + Vpe @ np.linalg.solve(
    np.diag(ev_w) - Vm[np.ix_(~prop, ~prop)], Vpe.T)
g_eig = np.linalg.eigvalsh(Veff / np.sqrt(np.outer(velocity, velocity)))
assert np.allclose(np.sort(1 / (1 + g_eig**2)), np.sort(lattice_T([V])), atol=1e-8)

T_plane = np.array([lattice_T([rng.uniform(-30, 30, W)]) for _ in range(400)])
T_slab = np.array([lattice_T(rng.uniform(-1, 1, (40, W))) for _ in range(40)])
T_barrier = np.array([lattice_T([rng.uniform(10, 30, W)]) for _ in range(50)])
third_plane = np.sum(T_plane**3) / T_plane.sum()
third_slab = np.sum(T_slab**3) / T_slab.sum()
# tolerances: finite disorder strength, finite g and sampling
assert abs(fano(T_plane) - F_interface) < 0.04
assert abs(fano(T_slab) - F_wire) < 0.04
assert abs(third_plane - mi[2]) < 0.05 and abs(third_slab - mw[2]) < 0.05
assert fano(T_barrier) > 0.95


# ---- Series law, tested with a chaotic region between unequal interfaces ----
def fano_series(fractions, fanos):
    r, F = np.array(fractions), np.array(fanos)
    return 1/3 + np.sum(r**3 * (F - 1/3))


n_ch, taus, T_pair = 80, (0.1, 0.3), []
one = np.eye(n_ch)
for _ in range(40):
    t1, t2 = [np.linalg.inv(one + 1j * random_gamma(n_ch, tau)) for tau in taus]
    reflect = np.zeros((2 * n_ch, 2 * n_ch), complex)
    reflect[:n_ch, :n_ch] = t1 - one
    reflect[n_ch:, n_ch:] = t2 - one
    C = haar_unitary(2 * n_ch)
    wave = np.linalg.solve(np.eye(2 * n_ch) - C @ reflect, C[:, :n_ch] @ t1)
    T_pair.append(np.linalg.svd(t2 @ wave[n_ch:], compute_uv=False)**2)
T_pair = np.array(T_pair)
res = np.array([1 / tau for tau in taus])
F_pair = fano_series(res / res.sum(), [fano_finite(tau) for tau in taus])
g_pair = T_pair.sum() / len(T_pair)
assert abs(g_pair * res.sum() / n_ch - 1) < 0.05
assert abs(fano(T_pair) - F_pair) < 0.02


# ---- Limit of strong electron-electron scattering (cold reservoirs) ----
def local_theta(u):                       # k_B T_local / eV at resistance fraction u
    return np.sqrt(3 * u * (1 - u)) / np.pi


def fano_hot(r_int, F_int):
    edge = (1 - r_int) / 2
    leads = 4 * quad(local_theta, 0, edge)[0]
    if r_int == 0:
        return leads
    e = np.linspace(-6, 7, 200001)
    fa = expit(-(e - (1 - edge)) / local_theta(edge))
    fb = expit(-(e - edge) / local_theta(edge))
    energy_current = trapezoid(e * (fa - fb), e)
    assert abs(energy_current - r_int / 2) < 1e-6      # energy flow is conserved
    noise = fa * (1 - fa) + fb * (1 - fb) + F_int * (fa - fb)**2
    return leads + r_int * trapezoid(noise, e)


assert abs(fano_hot(0, 0) - np.sqrt(3) / 4) < 1e-7

# ---- Illustration of the formulas with pillar-like inputs, not a real contact ----
# For free electrons the gamma radius below needs a planar potential of roughly
# 100 eV across 0.3 nm, which no atomic layer supplies. F_hot is a formal limit:
# at this bias electron-electron scattering is too slow to reach it in 20 nm layers.
e_ch, h, kB = const.e, const.h, const.k
rc_cm2, kF_nm, rho_uohmcm = 5e-10, 10.0, 20.0
layer_nm, diameter_nm, bias, temp = 20.0, 40.0, 3e-3, 4.2
area = np.pi * (diameter_nm * 1e-9 / 2)**2
channels = area * (kF_nm * 1e9)**2 / (4 * np.pi)
R_int = rc_cm2 * 1e-4 / area
R_layers = 2 * layer_nm * 1e-9 * rho_uohmcm * 1e-8 / area
R_total = R_int + R_layers
g_int = h / (2 * e_ch**2) / R_int
tau_ex = g_int / channels
sharvin = h / (2 * e_ch**2) / channels * area
mfp_nm = 0.75 * sharvin / (rho_uohmcm * 1e-8) * 1e9
F_int = fano_finite(tau_ex)
r_int = R_int / R_total
F_total = fano_series([r_int], [F_int])   # diffusive layers contribute zero excess
F_hot = fano_hot(r_int, F_int)
tau_low = tau_ex * (10.0 / 7.0)**2
R_gamma = radius_from_tau(tau_ex)
F_offset = semicircle_numeric(R_gamma, R_gamma / 2)[1]
assert semicircle_numeric(R_gamma, 2 * R_gamma)[1] > 0.95
current = bias / R_total


def noise_density(T, F):
    arg = e_ch * bias / (2 * kB * T)
    return (4 * kB * T + 2 * F * (e_ch * bias / np.tanh(arg) - 2 * kB * T)) / R_total


# Finite-temperature formula against the energy integral
b = e_ch * bias / (kB * temp)
e = np.linspace(-50, 50 + b, 200001)
fL, fR = expit(b - e), expit(-e)
integral = trapezoid(fL*(1-fL) + fR*(1-fR) + F_total*(fL-fR)**2, e)
assert abs(2 * kB * temp / R_total * integral / noise_density(temp, F_total) - 1) < 1e-6
thermal = 4 * kB * temp / R_total
excess_300 = noise_density(300.0, F_total) / (4 * kB * 300.0 / R_total) - 1

print(f"Interface density: second, third moment / g = {mi[1]:.4f}, {mi[2]:.4f}")
print(f"Diffusive density: second, third moment / g = {mw[1]:.4f}, {mw[2]:.4f}")
print(f"Fano factor, ideal interface = {F_interface:.4f}")
print(f"Fano factor, diffusive conductor = {F_wire:.4f}")
print(f"Current share of T > 1/2, interface = {open_share_i:.4f}")
print(f"Current share of T > 1/2, diffusive = {open_share_w:.4f}")
print(f"Flat band R = {R_box:.0f}: T_min = {T_min:.5f}, Fano = {F_box:.4f}")
for tau in F_random:
    print(f"tau = {tau:.1f}: Fano formula {fano_finite(tau):.4f}, "
          f"random matrices {F_random[tau]:.4f}")
print(f"Lattice: width {W} sites, energy {E:.1f} hopping, {prop.sum()} open channels")
print(f"Lattice plane, V in -30..30 hopping: Fano = {fano(T_plane):.3f}")
print(f"  third moment / g = {third_plane:.3f}, g = {T_plane.sum()/400:.2f}")
print(f"Lattice slab, 40 columns, V in -1..1 hopping: Fano = {fano(T_slab):.3f}")
print(f"  third moment / g = {third_slab:.3f}, g = {T_slab.sum()/40:.2f}")
print(f"Lattice one-sign barrier, V in 10..30 hopping: Fano = {fano(T_barrier):.3f}")
print(f"  mean transmission of that barrier = {T_barrier.mean():.4f}")
print(f"Two interfaces, tau = {taus[0]}, {taus[1]}: Fano law {F_pair:.4f}, "
      f"simulation {fano(T_pair):.4f}")
print(f"Example inputs: interface resistivity = {rc_cm2:.1e} ohm cm2")
print(f"  Fermi wavenumber = {kF_nm:.1f} 1/nm; diameter = {diameter_nm:.0f} nm")
print(f"  layer resistivity = {rho_uohmcm:.0f} uohm cm; each layer = {layer_nm:.0f} nm")
print(f"  bias = {bias*1e3:.1f} mV; temperature = {temp:.1f} K")
print(f"Pillar area = {area*1e4:.3e} cm2")
print(f"Channels per spin = {channels:.0f}")
print(f"Sharvin resistance times area = {sharvin*1e4:.3e} ohm cm2")
print(f"Mean free path in layers = {mfp_nm:.2f} nm")
print(f"Interface resistance = {R_int:.2f} ohm; layers = {R_layers:.2f} ohm")
print(f"Total resistance = {R_total:.2f} ohm; interface fraction = {r_int:.4f}")
print(f"Interface g per spin = {g_int:.1f}; mean transmission = {tau_ex:.4f}")
print(f"Channels per spin with T > 1/2 (ideal density) = {2*g_int/np.pi:.1f}")
print(f"Gamma radius = {R_gamma:.1f}")
print(f"Fano factor of interface alone = {F_int:.4f}")
print(f"Fano factor of whole pillar = {F_total:.4f}")
print(f"Interface Fano for Fermi wavenumber 7 1/nm = {fano_finite(tau_low):.4f}")
print(f"Interface Fano for mean gamma of half the radius = {F_offset:.4f}")
print(f"Pillar Fano, strong electron-electron scattering = {F_hot:.4f}")
print(f"Current = {current*1e6:.2f} uA")
print(f"Current density = {current/(area*1e4):.2e} A/cm2")
print(f"Zero-temperature shot noise = {2*e_ch*current*F_total:.3e} A2/Hz")
print(f"eV/(kB T) at 4.2 K = {b:.2f}")
print(f"Thermal noise at 4.2 K = {thermal:.3e} A2/Hz")
print(f"Total noise at 4.2 K = {noise_density(temp, F_total):.3e} A2/Hz")
print(f"Excess over thermal noise at 300 K = {excess_300*100:.3f} percent")
print("tests ok")
```

Printed output:

```
Interface density: second, third moment / g = 0.5000, 0.3750
Diffusive density: second, third moment / g = 0.6667, 0.5333
Fano factor, ideal interface = 0.5000
Fano factor, diffusive conductor = 0.3333
Current share of T > 1/2, interface = 0.5000
Current share of T > 1/2, diffusive = 0.7071
Flat band R = 15: T_min = 0.00442, Fano = 0.4779
tau = 0.1: Fano formula 0.4737, random matrices 0.4720
tau = 0.5: Fano formula 0.3333, random matrices 0.3327
Lattice: width 60 sites, energy 1.0 hopping, 40 open channels
Lattice plane, V in -30..30 hopping: Fano = 0.467
  third moment / g = 0.399, g = 3.45
Lattice slab, 40 columns, V in -1..1 hopping: Fano = 0.345
  third moment / g = 0.515, g = 8.24
Lattice one-sign barrier, V in 10..30 hopping: Fano = 0.987
  mean transmission of that barrier = 0.0098
Two interfaces, tau = 0.1, 0.3: Fano law 0.3938, simulation 0.3947
Example inputs: interface resistivity = 5.0e-10 ohm cm2
  Fermi wavenumber = 10.0 1/nm; diameter = 40 nm
  layer resistivity = 20 uohm cm; each layer = 20 nm
  bias = 3.0 mV; temperature = 4.2 K
Pillar area = 1.257e-11 cm2
Channels per spin = 10000
Sharvin resistance times area = 1.622e-11 ohm cm2
Mean free path in layers = 6.08 nm
Interface resistance = 39.79 ohm; layers = 6.37 ohm
Total resistance = 46.15 ohm; interface fraction = 0.8621
Interface g per spin = 324.4; mean transmission = 0.0324
Channels per spin with T > 1/2 (ideal density) = 206.5
Gamma radius = 60.6
Fano factor of interface alone = 0.4918
Fano factor of whole pillar = 0.4348
Interface Fano for Fermi wavenumber 7 1/nm = 0.4829
Interface Fano for mean gamma of half the radius = 0.4905
Pillar Fano, strong electron-electron scattering = 0.5155
Current = 65.00 uA
Current density = 5.17e+06 A/cm2
Zero-temperature shot noise = 9.057e-24 A2/Hz
eV/(kB T) at 4.2 K = 8.29
Thermal noise at 4.2 K = 5.025e-24 A2/Hz
Total noise at 4.2 K = 1.190e-23 A2/Hz
Excess over thermal noise at 300 K = 0.049 percent
tests ok
```
